# Which capacitance sets the threshold shift of a charge-trap cell?: test program

```python
"""Threshold shift of a planar charge-trap memory cell.

Result under test: N trapped electrons per area, held directly beneath a
blocking oxide of thickness d, raise the threshold voltage by
    shift = q N d / (eps0 eps_ox).
Stack from the top: gate, blocking oxide, trap layer, tunnel oxide, p-type body.
The test side solves the nonlinear Poisson equation of the whole stack and
searches for the gate voltage at which the surface potential of the body is
twice the bulk Fermi potential. Gate voltage is measured from flat band of the
empty cell. Internal units: nm, V, elementary charge; densities in nm^-2, nm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

EPS0 = const.epsilon_0 / const.e * 1e-9      # elementary charges per (V nm)
TEMPERATURE = 300.0
VT = const.k * TEMPERATURE / const.e         # thermal voltage
EPS_OX, EPS_TRAP, EPS_BODY = 3.9, 7.0, 12.0
N_INTRINSIC = 1e10 * 1e-21                   # nm^-3
TOP, BOTTOM, SURFACE = 8, 20, 28             # node numbers of the interfaces
BODY_CELLS, BODY_DEPTH = 400, 600.0


class Cell:
    def __init__(self, block=8.0, trap=6.0, tunnel=4.0, doping=1e-4):
        self.block, self.trap, self.tunnel = block, trap, tunnel
        self.doping = doping
        s = np.linspace(0, 1, BODY_CELLS + 1)[1:]
        z = np.concatenate([
            np.linspace(0, block, 9),
            block + np.linspace(0, trap, 13)[1:],
            block + trap + np.linspace(0, tunnel, 9)[1:],
            block + trap + tunnel + BODY_DEPTH * np.sinh(6 * s) / np.sinh(6)])
        h = np.diff(z)
        eps = np.repeat([EPS_OX, EPS_TRAP, EPS_OX, EPS_BODY],
                        [8, 12, 8, BODY_CELLS])
        self.link = EPS0 * eps / h
        self.volume = np.zeros(len(z))       # body volume per area at each node
        self.volume[SURFACE:-1] += h[SURFACE:] / 2
        self.volume[SURFACE + 1:] += h[SURFACE:] / 2
        self.p0 = doping / 2 + np.sqrt(doping**2 / 4 + N_INTRINSIC**2)
        self.n0 = N_INTRINSIC**2 / self.p0
        self.psi_threshold = 2 * VT * np.log(self.p0 / N_INTRINSIC)

    def empty(self):
        return np.zeros(len(self.volume))

    def sheet(self, density, node=TOP):
        trapped = self.empty()
        trapped[node] = density
        return trapped

    def spread(self, density):
        """Uniform volume density through the trap layer."""
        trapped = self.empty()
        trapped[TOP:BOTTOM + 1] = density / (BOTTOM - TOP)
        trapped[[TOP, BOTTOM]] /= 2
        return trapped

    def solve(self, gate_voltage, trapped):
        """Damped Newton solution; the deep end of the body is at zero."""
        phi = self.empty()
        phi[0] = gate_voltage
        left, right = self.link[:-1], self.link[1:]
        for _ in range(2000):
            p = self.p0 * np.exp(-phi / VT)
            n = self.n0 * np.exp(phi / VT)
            charge = self.volume * (p - n - self.doping) - trapped
            residual = (left * (phi[1:-1] - phi[:-2])
                        + right * (phi[1:-1] - phi[2:]) - charge[1:-1])
            bands = np.zeros((3, len(phi) - 2))
            bands[0, 1:] = -self.link[1:-1]
            bands[1] = left + right + (self.volume * (p + n))[1:-1] / VT
            bands[2, :-1] = -self.link[1:-1]
            step = solve_banded((1, 1), bands, -residual)
            # Body steps of at most one thermal voltage keep Newton descending.
            largest = np.max(np.abs(step[SURFACE - 1:]))
            phi[1:-1] += step * min(1.0, VT / max(largest, 1e-300))
            if np.max(np.abs(step)) < 1e-9:
                return phi
        raise RuntimeError("Poisson solver did not converge")

    def threshold(self, trapped):
        def excess(v):
            return self.solve(v, trapped)[SURFACE] - self.psi_threshold
        return brentq(excess, 0.0, 12.0, xtol=1e-10)

    def gate_charge(self, phi):
        return self.link[0] * (phi[0] - phi[1])

    def body_charge(self, phi):
        p = self.p0 * np.exp(-phi / VT)
        n = self.n0 * np.exp(phi / VT)
        return np.sum(self.volume * (p - n - self.doping))

    def channel_electrons(self, phi):
        return np.sum(self.volume * self.n0 * np.exp(phi / VT))


def shift_formula(density, thickness):
    return density * thickness / (EPS0 * EPS_OX)


PER_CM2 = 1e14                               # nm^-2 to cm^-2
density = 5e12 / PER_CM2
cell = Cell()
shift = shift_formula(density, cell.block)

# Solver against the first integral of the Poisson equation in the body.
v_empty = cell.threshold(cell.empty())
u = cell.psi_threshold / VT
surface_field = np.sqrt(2 * VT / (EPS0 * EPS_BODY) * (
    cell.p0 * (np.exp(-u) - 1 + u) + cell.n0 * (np.exp(u) - 1 - u)))
displacement = EPS0 * EPS_BODY * surface_field
v_integral = cell.psi_threshold + displacement / EPS0 * (
    (cell.block + cell.tunnel) / EPS_OX + cell.trap / EPS_TRAP)
assert abs(v_empty - v_integral) < 3e-3      # finite grid in the body

# Main result, from two threshold searches.
v_sheet = cell.threshold(cell.sheet(density))
assert abs(v_sheet - v_empty - shift) < 1e-6
assert round(v_sheet - v_empty, 1) == 1.9

# Other cells, densities and blocking thicknesses.
variants = [("tunnel oxide 7 nm", Cell(tunnel=7.0), density),
            ("trap layer 10 nm", Cell(trap=10.0), density),
            ("doping 1e16 cm^-3", Cell(doping=1e-5), density),
            ("doping 1e18 cm^-3", Cell(doping=1e-3), density),
            ("N = 2e12 cm^-2, d = 5 nm", Cell(block=5.0), 2e12 / PER_CM2)]
variant_rows = []
for label, other, amount in variants:
    base = other.threshold(other.empty())
    found = other.threshold(other.sheet(amount)) - base
    assert abs(found - shift_formula(amount, other.block)) < 1e-6
    variant_rows.append((label, base, found))

# The whole curve of channel electrons moves rigidly.
curve_rows = []
for v in (1.0, 1.5, 2.0, 3.0):
    before = cell.channel_electrons(cell.solve(v, cell.empty()))
    after = cell.channel_electrons(cell.solve(v + shift, cell.sheet(density)))
    assert abs(after / before - 1) < 1e-6
    curve_rows.append((v, before, v + shift, after))

# Where the compensating charge sits: at threshold, and at fixed gate voltage.
phi_empty = cell.solve(v_empty, cell.empty())
phi_sheet = cell.solve(v_sheet, cell.sheet(density))
phi_fixed = cell.solve(v_empty, cell.sheet(density))
gate_at_threshold = cell.gate_charge(phi_sheet) - cell.gate_charge(phi_empty)
body_at_threshold = cell.body_charge(phi_sheet) - cell.body_charge(phi_empty)
gate_fixed = cell.gate_charge(phi_fixed) - cell.gate_charge(phi_empty)
body_fixed = cell.body_charge(phi_fixed) - cell.body_charge(phi_empty)
assert abs(gate_at_threshold / density - 1) < 1e-6
assert abs(body_at_threshold / density) < 1e-6
assert abs((gate_fixed + body_fixed) / density - 1) < 1e-6
assert 0.05 < gate_fixed / density < 0.95

# Field changes above and below the sheet at threshold.
field_above = (phi_sheet[0] - phi_sheet[TOP]
               - phi_empty[0] + phi_empty[TOP]) / cell.block
drop_below = (phi_sheet[TOP] - phi_sheet[SURFACE]
              - phi_empty[TOP] + phi_empty[SURFACE])
assert abs(field_above - density / (EPS0 * EPS_OX)) < 1e-6
assert abs(drop_below) < 1e-6

# The same charge placed deeper in the trap layer.
spread_shift = cell.threshold(cell.spread(density)) - v_empty
deep_shift = cell.threshold(cell.sheet(density, BOTTOM)) - v_empty
full_extra = density * cell.trap / (EPS0 * EPS_TRAP)
assert abs(spread_shift - shift - full_extra / 2) < 1e-6
assert abs(deep_shift - shift - full_extra) < 1e-6

charge_si = density * 1e18 * const.e
capacitance_si = const.epsilon_0 * EPS_OX / (cell.block * 1e-9)
print(f"elementary charge: {const.e:.6e} C")
print(f"vacuum permittivity: {const.epsilon_0:.6e} F/m")
print(f"trapped density N: {density * PER_CM2:.2e} cm^-2")
print(f"blocking oxide thickness d: {cell.block:.1f} nm")
print(f"relative permittivities: oxide {EPS_OX}, trap {EPS_TRAP}, body {EPS_BODY}")
print(f"trap layer: {cell.trap:.1f} nm; tunnel oxide: {cell.tunnel:.1f} nm")
print(f"body doping: {cell.doping * 1e21:.1e} cm^-3")
print(f"intrinsic density: {N_INTRINSIC * 1e21:.1e} cm^-3")
print(f"temperature: {TEMPERATURE:.0f} K; thermal voltage: {VT:.5f} V")
print(f"trapped charge per area, magnitude: {charge_si:.4e} C/m^2")
print(f"blocking capacitance per area: {capacitance_si:.4e} F/m^2")
print(f"threshold shift, formula: {shift:.4f} V")
print(f"shift per 1e12 cm^-2: {shift_formula(0.01, cell.block):.4f} V")
print(f"surface potential at threshold: {cell.psi_threshold:.4f} V")
print(f"threshold, empty traps, Poisson solver: {v_empty:.4f} V")
print(f"threshold, empty traps, first integral: {v_integral:.4f} V")
print(f"threshold, charged sheet, Poisson solver: {v_sheet:.4f} V")
print(f"threshold shift, Poisson solver: {v_sheet - v_empty:.4f} V")
print(f"field rise in blocking oxide at threshold: {field_above:.4f} V/nm")
print(f"change of drop below sheet at threshold: {abs(drop_below):.1e} V")
for label, base, found in variant_rows:
    print(f"{label}: empty threshold {base:.4f} V, shift {found:.4f} V")
print("channel electrons: empty cell, then charged cell at shifted voltage")
for v, before, v_new, after in curve_rows:
    print(f"  {v:.2f} V: {before * PER_CM2:.4e} cm^-2;"
          f" {v_new:.4f} V: {after * PER_CM2:.4e} cm^-2")
print(f"gate share of compensating charge, at threshold:"
      f" {gate_at_threshold / density:.4f}")
print(f"gate share, gate held at empty threshold: {gate_fixed / density:.4f}")
print(f"body share, gate held at empty threshold: {body_fixed / density:.4f}")
print(f"surface potential then: {phi_fixed[SURFACE]:.4f} V")
print(f"shift, charge spread through trap layer: {spread_shift:.4f} V")
print(f"shift, sheet at bottom of trap layer: {deep_shift:.4f} V")
print("ALL CHECKS PASSED")
```

It prints:

```
elementary charge: 1.602177e-19 C
vacuum permittivity: 8.854188e-12 F/m
trapped density N: 5.00e+12 cm^-2
blocking oxide thickness d: 8.0 nm
relative permittivities: oxide 3.9, trap 7.0, body 12.0
trap layer: 6.0 nm; tunnel oxide: 4.0 nm
body doping: 1.0e+17 cm^-3
intrinsic density: 1.0e+10 cm^-3
temperature: 300 K; thermal voltage: 0.02585 V
trapped charge per area, magnitude: 8.0109e-03 C/m^2
blocking capacitance per area: 4.3164e-03 F/m^2
threshold shift, formula: 1.8559 V
shift per 1e12 cm^-2: 0.3712 V
surface potential at threshold: 0.8334 V
threshold, empty traps, Poisson solver: 1.5818 V
threshold, empty traps, first integral: 1.5818 V
threshold, charged sheet, Poisson solver: 3.4377 V
threshold shift, Poisson solver: 1.8559 V
field rise in blocking oxide at threshold: 0.2320 V/nm
change of drop below sheet at threshold: 3.8e-12 V
tunnel oxide 7 nm: empty threshold 1.7281 V, shift 1.8559 V
trap layer 10 nm: empty threshold 1.6905 V, shift 1.8559 V
doping 1e16 cm^-3: empty threshold 0.9334 V, shift 1.8559 V
doping 1e18 cm^-3: empty threshold 3.4826 V, shift 1.8559 V
N = 2e12 cm^-2, d = 5 nm: empty threshold 1.4355 V, shift 0.4640 V
channel electrons: empty cell, then charged cell at shifted voltage
  1.00 V: 1.2410e+04 cm^-2; 2.8559 V: 1.2410e+04 cm^-2
  1.50 V: 2.5969e+09 cm^-2; 3.3559 V: 2.5969e+09 cm^-2
  2.00 V: 4.2789e+11 cm^-2; 3.8559 V: 4.2789e+11 cm^-2
  3.00 V: 1.7502e+12 cm^-2; 4.8559 V: 1.7502e+12 cm^-2
gate share of compensating charge, at threshold: 1.0000
gate share, gate held at empty threshold: 0.7254
body share, gate held at empty threshold: 0.2746
surface potential then: -0.0453 V
shift, charge spread through trap layer: 2.2437 V
shift, sheet at bottom of trap layer: 2.6314 V
ALL CHECKS PASSED
```
